# Reversal barrier of a strain-coupled ferroelectric cell, free and clamped

**The problem.** A ferroelectric cell is polarized uniformly along one axis, with signed polarization $P$. Its strain components are collected in a vector $\eta$, measured from the relaxed nonpolar cell. At zero electric field and zero applied stress the energy per volume is

$$f(P,\eta)=-\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4-(q\cdot\eta)P^2+\frac12\,\eta\cdot C\eta .$$

The stiffness matrix $C$ is symmetric and positive definite, $\alpha>0$, and $q$ is the vector of coupling constants. The coupling is linear in strain and quadratic in polarization, so $+P$ and $-P$ favour the same strain. The term $\frac12\eta\cdot C\eta$ is called the elastic energy; it does not include the coupling term.

The reversal barrier is the lowest height, measured from the well, that a continuous path from one well to the other must climb. The question is how it depends on whether the cell may change its shape during reversal.

## (a) Let the strain relax at fixed polarization. Where are the wells?

**Solution.** At fixed $P$ the energy is stationary in strain when

$$\frac{\partial f}{\partial\eta}=-qP^2+C\eta=0,\qquad \eta^*(P)=C^{-1}q\,P^2 .$$

This is a minimum because $C$ is positive definite. To see the cost of any other strain, complete the square. Since $C\eta^*=qP^2$,

$$\frac12(\eta-\eta^*)\cdot C(\eta-\eta^*)=\frac12\eta\cdot C\eta-(q\cdot\eta)P^2+\frac{s}{2}P^4,\qquad s=q\cdot C^{-1}q .$$

Solving for the two strain terms of $f$ and inserting them gives

$$f(P,\eta)=f_{\rm free}(P)+\frac12(\eta-\eta^*)\cdot C(\eta-\eta^*),\tag{1}$$

$$f_{\rm free}(P)=-\frac{\alpha}{2}P^2+\frac{\beta'}{4}P^4,\qquad \beta'=\beta-2s .$$

The factor 2 arises because $-\frac{s}{2}P^4$ is added to $\frac{\beta}{4}P^4$. Relaxation softens the quartic term. We assume $\beta'>0$; otherwise the free energy has no lower bound and higher powers of $P$ are needed.

The wells follow from $f_{\rm free}'=-\alpha P+\beta'P^3=0$ with $P\neq0$:

$$P_0^2=\frac{\alpha}{\beta'},\qquad \eta_0=C^{-1}q\,P_0^2 .$$

Both wells, $+P_0$ and $-P_0$, have the strain $\eta_0$, which is the polar strain of the cell.

## (b) Find the barrier of the free cell.

**Solution.** A continuous path from $-P_0$ to $+P_0$ must cross $P=0$. There $f(0,\eta)=\frac12\eta\cdot C\eta\ge0$, so no path can stay below zero energy. The path that follows $\eta^*(P)$ has energy $f_{\rm free}(P)$, which is negative for $0<|P|\le P_0$ and reaches zero at $P=0$. Its highest point therefore equals the lower bound, and the pass is the relaxed nonpolar cell, $P=0$, $\eta=0$.

The well energy, with $\alpha=\beta'P_0^2$, is

$$f_{\rm free}(P_0)=-\frac{\beta'P_0^4}{2}+\frac{\beta'P_0^4}{4}=-\frac{\beta'P_0^4}{4},$$

so the barrier is

$$U_{\rm free}=\frac{\beta'P_0^4}{4}=\frac{\alpha^2}{4\beta'} .$$

With $x=P^2/P_0^2$ the whole curve can be written as

$$f_{\rm free}=U_{\rm free}(x^2-2x)=U_{\rm free}(1-x)^2-U_{\rm free}.\tag{2}$$

## (c) Hold every strain at $\eta_0$. Do the wells move, and how does the barrier change?

**Solution.** In equation (1) set $\eta=\eta_0$. The distance from the preferred strain is

$$\eta_0-\eta^*(P)=C^{-1}q\,(P_0^2-P^2)=\eta_0(1-x).$$

The extra energy is quadratic in this distance:

$$\frac12(\eta_0-\eta^*)\cdot C(\eta_0-\eta^*)=W(1-x)^2,\qquad W=\frac12\,\eta_0\cdot C\eta_0=\frac{s}{2}P_0^4 .$$

Adding this to equation (2) gives the clamped curve

$$f_{\rm cl}(P)=(U_{\rm free}+W)(1-x)^2-U_{\rm free}.\tag{3}$$

Its minimum is at $x=1$, with energy $-U_{\rm free}$. The wells have moved neither in polarization nor in energy, because the free cell already had the strain $\eta_0$ there. Between them the curve rises steadily as $x$ falls from 1 to 0, so the top is at $P=0$, with energy $W$. Hence

$$\boxed{U_{\rm cl}=U_{\rm free}+W}$$

The barrier rises by the elastic energy stored at the polar strain. Because $s=(\beta-\beta')/2$, we have $W=(\beta-\beta')P_0^4/4$, and therefore

$$U_{\rm cl}=\frac{\beta P_0^4}{4},\qquad \frac{U_{\rm cl}}{U_{\rm free}}=\frac{\beta}{\beta'} .$$

An energy account shows what happens physically. In the well the elastic energy is $+W$, and the coupling energy is $-(q\cdot\eta_0)P_0^2=-sP_0^4=-2W$. On the way to $P=0$ both cells lose the coupling energy, which costs $2W$. The free cell also returns to its nonpolar shape and recovers the elastic energy $W$. The clamped cell cannot recover it, and this is the difference between the barriers.

Two limits are useful. Without coupling, $s=0$, the polar strain and $W$ vanish, and clamping has no effect. If instead $\beta'\to0^+$ at fixed $P_0$ and fixed $s$, then $U_{\rm free}\to0$ while $W$ stays finite. Nearly the whole clamped barrier is then elastic.

## (d) A film may be held in its plane and free along its normal. What replaces $W$?

**Solution.** Let the components $c$ be held at their polar values $\eta_{0c}$ and let the others, $r$, relax. At given $P$, the held part of $\eta-\eta^*$ is $\eta_{0c}(1-x)$. We need the smallest elastic energy of a deformation whose held part is prescribed.

Let that deformation be $\epsilon$, with stress $\sigma=C\epsilon$. Relaxation of the free components means $\sigma_r=0$. With the compliance $S=C^{-1}$, the relation $\epsilon=S\sigma$ gives $\epsilon_c=S_{cc}\sigma_c$, where $S_{cc}$ is the block of $S$ belonging to the held components. The energy is then

$$\frac12\,\epsilon\cdot\sigma=\frac12\,\epsilon_c\cdot\sigma_c=\frac12\,\epsilon_c\cdot(S_{cc})^{-1}\epsilon_c .$$

For $\epsilon_c=\eta_{0c}(1-x)$ this equals $W_c(1-x)^2$, with

$$W_c=\frac12\,\eta_{0c}\cdot(S_{cc})^{-1}\eta_{0c} .$$

Equation (3) holds with $W_c$ in place of $W$, and the barrier is $U_{\rm free}+W_c$. Also $W_c\le W$: the strain $\eta_0$ is one of the deformations with the prescribed held part, and the minimum cannot exceed its energy.

## (e) Does clamping at some other strain also raise the barrier?

**Solution.** For a general fixed $\eta$, collect the terms in $P^2$:

$$f=-\frac{A}{2}P^2+\frac{\beta}{4}P^4+\text{constant},\qquad A=\alpha+2q\cdot\eta .$$

If $A>0$, the wells lie at $P^2=A/\beta$, and the barrier above these new wells is $A^2/(4\beta)$. If $A\le0$, there is no double well.

At the nonpolar strain, $\eta=0$ and $A=\alpha$, so

$$U_{\eta=0}=\frac{\alpha^2}{4\beta}=U_{\rm free}\frac{\beta'}{\beta} .$$

With coupling present this is lower than the free barrier. Clamping at the nonpolar shape raises the wells, because the cell cannot gain energy by deforming, and leaves the pass where it was.

Between the two cases take $\eta=\lambda\eta_0$ and write $R=\beta/\beta'$. Since $2q\cdot\eta_0=2sP_0^2=(\beta-\beta')P_0^2$ and $\alpha=\beta'P_0^2$,

$$A=\alpha\,[1+\lambda(R-1)] .$$

The barrier equals the free one when $A^2/\beta=\alpha^2/\beta'$, that is, when $A=\alpha\sqrt R$. This gives

$$\lambda=\frac{\sqrt R-1}{R-1}=\frac{1}{1+\sqrt R} .$$

For $\lambda\ge0$, clamping raises the barrier above this fraction of the polar strain and lowers it below. The value of the held strain thus decides whether clamping raises or lowers the barrier.

## (f) What field removes the well if the cell reverses uniformly?

**Solution.** Start at $+P_0$ and apply a field of magnitude $E$ in the opposite direction, which adds $+EP$ to the energy. Equations (2) and (3) have the common form $U(1-P^2/P_0^2)^2$ plus a constant, where $U$ is the barrier. With $u=P/P_0$, stationarity requires

$$E=-\frac{df}{dP}=\frac{4U}{P_0}(u-u^3) .$$

The right side is largest where $1-3u^2=0$, at $u=1/\sqrt3$, and there $u-u^3=2/(3\sqrt3)$. Beyond

$$E_{\rm sw}=\frac{8U}{3\sqrt3\,P_0}$$

the original well no longer exists. As $P_0$ is the same in the free cell and in the cell clamped at $\eta_0$, the field rises in the same ratio as the barrier.

## (g) How much of the result needs the quartic form?

**Solution.** Let $f(P,\eta)$ be a more general energy, even in $P$, and let $w(\eta)=f(0,\eta)$ be its elastic energy at $P=0$, with $w(0)=0$. Suppose that the lowest free pass is $P=0$, $\eta=0$, and that the free wells are $(\pm P_0,\eta_0)$. Clamping at $\eta_0$ leaves the well energy unchanged, and at $P=0$ it replaces $0$ by $w(\eta_0)$. If $P=0$ is still the top of the clamped curve, the barrier rises by $w(\eta_0)$, anharmonic elasticity included. If the top lies elsewhere, it is higher than the value at $P=0$, and the rise exceeds $w(\eta_0)$.

A dimensionless example with one strain is

$$f=-\frac{P^2}{2}+\frac{P^4}{4}+\frac{P^6}{12}-0.4\,\eta P^2-0.1\,\eta P^4+0.3\,\eta^2P^2+\eta^2-0.1\,\eta^3 ,$$

with the strain restricted to $|\eta|\le1$. Numerical minimization gives a polar strain of 0.16306 and barriers of 0.227724 (free) and 0.253879 (clamped). The rise is 0.026155, equal to $\eta_0^2-0.1\eta_0^3$ to the digits shown.

The argument does need both wells to have the same strain. If reversal also turns the long axis of the cell, holding the initial strain penalizes the final state, and the two wells are no longer equivalent.

## (h) Evaluate the barriers for a cell in the regime of polar HfO2.

Use $P_0=50\ \mu$C/cm², a free barrier of 0.200 eV per 12-atom cell, and a cell volume of 0.134 nm³. The polar strains are $(1.0,-1.0,1.5)\,\%$ along $x,y,z$, with $z$ the film normal and no shear. Take $C_{11}=400$ GPa for each axis and $C_{12}=120$ GPa for each pair. These are round, rough values, not a calculation of the material. The polarization is taken along $z$. Unequal strains along $x$ and $y$ then require a nonpolar reference without a four-fold axis along $z$, and the cubic form of $C$ is only a simplification. The positive normal strain implies $d_{33}\approx+8$ pm/V in this model, whereas first-principles studies of polar HfO2 report a negative longitudinal response. Because the in-plane strains add to zero, reversing the sign of the normal strain would leave the barriers below unchanged. As everywhere in this text, $C$ is the stiffness at fixed polarization. The ordinary stiffness of the polar cell at zero field, where $P$ follows the strain, is softer. Used in place of $C$ with the same polar strain, it would give $W/R$ instead of $W$, here 0.056 instead of 0.073 GPa.

**Solution.** The squares of the strains, in units of $10^{-4}$, add to $1+1+2.25=4.25$. Their pair products add to $-1-1.5+1.5=-1$. Thus

$$W=\frac12\,[400(4.25)+2(120)(-1)]\times10^{-4}\ \text{GPa}=0.0730\ \text{GPa}=73.0\ \text{MJ/m}^3 .$$

Multiplied by the cell volume, this is 0.061 eV per cell. The fully clamped barrier is

$$U_{\rm cl}=0.200+0.061=0.261\ \text{eV per cell},$$

a factor $R=1.31$ above the free one. Direct minimization of the full energy, with the coefficients listed in the numerical output, gives the same barriers.

For a film held along $x$ and $y$, relaxing $z$ reduces the stiffness constants to $400-120^2/400=364$ GPa and $120-120^2/400=84$ GPa. Then

$$W_c=\frac12\,[364(2)+2(84)(-1)]\times10^{-4}\ \text{GPa}=0.0280\ \text{GPa},$$

or 0.023 eV per cell, and the barrier is 0.223 eV. Freeing the normal removes more than half of the rise: the in-plane strains add to zero, so at $P=0$ the normal strain relaxes to zero and releases $\frac12C_{11}\eta_{0z}^2=0.0450$ GPa of the 0.0730 GPa. Holding all three strains at zero instead gives $0.200/1.305=0.153$ eV, with the wells at 43.8 μC/cm². For this fully clamped cell, part (e) puts the change from lowering to raising at $\lambda=1/(1+\sqrt{1.305})=0.47$.

The rise depends strongly on the assumed strains. Doubling all of them at fixed stiffness multiplies $W$ by four, to about 0.24 eV per cell.

**Comparison with real capacitors.** The uniform switching fields are 7.4 MV/cm for the free cell and 9.6 MV/cm for the clamped one. They are 1.5 and 1.9 times an assumed rough breakdown field of 5 MV/cm, whereas hafnia films switch at roughly 1 to 2 MV/cm. The assumption that fails is uniform reversal. A cubic grain of 10 nm edge holds about 7500 cells, and its free barrier would be about 1500 eV at zero field and still about 900 eV at 2 MV/cm, far beyond thermal activation. Real films can switch by nucleation and domain-wall motion, for which wall energies and long-range elastic fields are needed. The ratio 1.31 should therefore not be applied to a measured coercive field. Nor does a substrate necessarily hold the film at its polar strain: growth and cooling influence the held value, and this can change the sign of the effect. Part (e) shows it for a cell with all strains held. In the present example, a film held at zero in-plane strain with its normal free also has a lower barrier than the free cell, 0.179 eV.

**Other neglected effects.**

- *Temperature.* $W$ per cell is 2.4 times $k_BT$ at 300 K and 2.0 times at 358 K. The elastic term is thus not negligible on the scale of one cell, but a one-cell barrier is not the retention barrier of a bit. The temperature dependence of the coefficients is left out.
- *Tunnelling.* Let four oxygen atoms of total mass $M$ each move $u_0=0.03$ nm from $P=0$ to the well. Equation (3) gives a downward curvature $4U_{\rm cl}/u_0^2$ at the top, with $U_{\rm cl}$ per cell, so $\omega=\sqrt{4U_{\rm cl}/(Mu_0^2)}$. The usual crossover estimate $\hbar\omega/(2\pi k_B)$ is 51 K. It scales as $1/u_0$. The assumed shift is on the small side, since together with $P_0$ it implies a charge of 3.5 e per oxygen; $u_0=0.04$ nm (2.6 e) gives 38 K. For this one-cell motion, thermal crossing dominates at room temperature.
- *Anharmonic elasticity.* With an assumed third-order constant ten times $C_{11}$, the estimate $\frac{10C_{11}}{6}\sum_i|\eta_{0i}|^3$ is 4.9 % of $W$. It would change the value of the elastic energy, while the statement in (g) survives under its conditions.
- *Dead layer.* Consider a 10 nm film with shorted electrodes and a 0.5 nm layer of permittivity 30. Neglecting the film's own background permittivity, which overestimates the effect, the depolarizing field at $P_0$ is 0.94 MV/cm. It reduces $\alpha$. The free barrier falls to 0.181 eV, and clamping at the new polar strain gives 0.236 eV. The rise is now 0.055 eV, and the ratio is unchanged because $\beta$ and $\beta'$ are.

Hafnia also has nonpolar internal distortions and competing reversal paths. They can be absorbed into $f$ if they relax at each $P$ and $\eta$ and leave the assumed form intact. If clamping makes the cell choose another path, the barrier must be found anew for that path.

## Calculated quantities

```
INPUTS (round, rough, HfO2 regime)
polarization of the well: 50.0 uC/cm2
free barrier per 12-atom cell: 0.200 eV
cell volume: 0.134 nm3
polar strain x, y, z: 1.00 -1.00 1.50 %
stiffness C11, C12: 400, 120 GPa
COEFFICIENTS
alpha: 3.8261 1e9 J m/C2
beta at fixed strain: 19.9764 1e9 J m5/C4
beta' of the free cell: 15.3044 1e9 J m5/C4
coupling q x, y, z (per unit strain): 18.40 -4.00 24.00 1e9 J m/C2
NUMERICAL RESULTS
free well found at: 50.000 uC/cm2
elastic energy density W: 73.00 MJ/m3
elastic energy W per cell: 0.0611 eV
coupling energy in the well: -0.1221 eV/cell
barrier, free cell: 0.2000 eV/cell
barrier, all strains held: 0.2611 eV/cell
rise, all held: 0.0611 eV/cell
barrier ratio clamped/free: 1.3053
barrier, x and y held: 0.2234 eV/cell
rise, x, y held: 0.0234 eV/cell
barrier, held at zero strain: 0.1532 eV/cell
well, held at zero strain: 43.76 uC/cm2
uniform switching field, free: 7.36 MV/cm
uniform switching field, clamped: 9.61 MV/cm
NON-QUARTIC TEST (dimensionless)
polar strain: 0.16306
free and clamped barrier: 0.227724, 0.253879
rise: 0.026155
elastic energy at P = 0: 0.026155
NEGLECTED EFFECTS
rough breakdown field: 5.0 MV/cm
free switching field/breakdown: 1.47
clamped switching field/breakdown: 1.92
cells in a 10 nm cubic grain: 7463
coherent free barrier of grain: 1493 eV
kT at 300 K: 0.0259 eV; W/kT per cell: 2.36
kT at 358 K: 0.0309 eV; W/kT per cell: 1.98
assumed shift of 4 O atoms from P=0: 0.030 nm
tunnelling crossover, one clamped cell: 51 K
assumed |C111|/C11: 10
third-order elastic energy/W: 4.9 %
dead layer, film: 0.5, 10.0 nm; layer permittivity: 30
depolarizing field at P0: 0.94 MV/cm
well with dead layer: 48.75 uC/cm2
free barrier with dead layer: 0.1808 eV/cell
clamped barrier, dead layer: 0.2360 eV/cell
W with dead layer: 0.0552 eV/cell
random models passed: 4
```
